# Angular Dependence of Transmission Between Half-Metallic Chains: When the Cosine Fails: verification in Python

```python
"""
Result under test: two half-metallic single-band chains joined by a weak bond
transmit, at the band centre,
    T = 4x/(1+x)^2,   x = a*C,  a = (t_b/t)^2,  C = cos^2(theta/2).
t      hopping in each chain (majority band E = -2 t cos k)
t_b    hopping over the joining bond, spin conserving
theta  angle between the two magnetizations
Delta  energy of the local minority state above the majority state
lam    decay factor per site of the minority state, lam + 1/lam = (Delta-E)/t
u      level shift of the two sites at the bond, divided by t
Also tested: the same with finite Delta, away from the band centre, and with u.
The simple cosine law is T(theta)/T(0) = C.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar


def cos2_half(theta_deg):
    return np.cos(np.radians(theta_deg) / 2) ** 2


def t_centre(a, C):
    x = a * C
    return 4 * x / (1 + x) ** 2


def t_band(a, C, k):
    x = a * C
    return 4 * x * np.sin(k) ** 2 / (1 - 2 * x * np.cos(2 * k) + x * x)


def decay_factor(k, delta):
    """delta = Delta/t; root of lam + 1/lam = delta + 2 cos k below one."""
    h = (delta + 2 * np.cos(k)) / 2
    return h - np.sqrt(h * h - 1)


def t_finite_gap(a, C, k, delta):
    lam, z, S = decay_factor(k, delta), np.exp(1j * k), 1 - C
    den = (1 / z - a * (2 * S * lam + C * lam**2 / z + C * z)
           + a**2 * z * lam**2)
    return 4 * a * C * np.sin(k)**2 * (1 - a * lam**2)**2 / abs(den)**2


def t_end_shift(a, C, u):
    x = a * C
    return 4 * x / ((1 + x - u * u) ** 2 + 4 * u * u)


def site_matrix(theta_deg, delta):
    """delta*(1 - n.sigma)/2 in the global spin frame, energies in units of t."""
    th = np.radians(theta_deg)
    n_sigma = np.array([[np.cos(th), np.sin(th)], [np.sin(th), -np.cos(th)]])
    return delta * (np.eye(2) - n_sigma) / 2


def packet_transmission(bond, theta_deg, k, delta, u=0.0):
    """Send a wave packet over the bond of a finite spinor chain (t = 1)."""
    half, width = 300, 28.0
    n_sites = 2 * half
    hop = -np.ones(n_sites - 1)
    hop[half - 1] = -bond
    H = np.kron(np.diag(hop, 1) + np.diag(hop, -1), np.eye(2))
    for n in range(n_sites):
        block = site_matrix(0.0 if n < half else theta_deg, delta)
        if n in (half - 1, half):
            block = block + u * np.eye(2)
        H[2*n:2*n+2, 2*n:2*n+2] += block
    pos = np.arange(n_sites)
    start = half / 2
    envelope = np.exp(-(pos - start)**2 / (4 * width**2) + 1j * k * pos)
    psi = np.kron(envelope, np.array([1.0, 0.0]))
    psi /= np.linalg.norm(psi)
    energy, states = np.linalg.eigh(H)
    time = half / (2 * np.sin(k))
    coeff = np.exp(-1j * energy * time) * (states.T @ psi)
    final = states @ coeff
    return float(np.sum(abs(final[2 * half:]) ** 2))


# ---- Test 1: wave packets against the derived formulas
mid, off = np.pi / 2, 0.7 * np.pi
BIG = 400.0
cases = [
    ("centre, t_b/t=0.5, 90 deg", (0.5, 90, mid, BIG),
     t_centre(0.25, cos2_half(90))),
    ("centre, t_b/t=1.0, 120 deg", (1.0, 120, mid, BIG),
     t_centre(1.0, cos2_half(120))),
    ("k=0.7pi, t_b/t=0.5, 60 deg", (0.5, 60, off, BIG),
     t_band(0.25, cos2_half(60), off)),
    ("centre, Delta=3t, t_b/t=0.9, 100 deg", (0.9, 100, mid, 3.0),
     t_finite_gap(0.81, cos2_half(100), mid, 3.0)),
    ("k=0.7pi, Delta=5t, t_b/t=0.9, 100 deg", (0.9, 100, off, 5.0),
     t_finite_gap(0.81, cos2_half(100), off, 5.0)),
    ("centre, u=0.5, t_b/t=0.5, 90 deg", (0.5, 90, mid, BIG, 0.5),
     t_end_shift(0.25, cos2_half(90), 0.5)),
]
print("Wave packet on full spinor chain | derived formula (T)")
for label, args, formula in cases:
    packet = packet_transmission(*args)
    print(f"  {label}: {packet:.4f} | {formula:.4f}")
    # tolerance: the packet averages T over a wave-number spread of 0.018
    assert abs(packet - formula) < 3e-3


# ---- Test 2: count the crossings of the bond with lead Green functions
def end_green(theta_deg, delta=500.0, eta=1e-3, sites=15000):
    """End-site Green function at E = 0, built by adding one site at a time."""
    base = 1j * eta * np.eye(2) - site_matrix(theta_deg, delta)
    g = np.zeros((2, 2), complex)
    for _ in range(sites):
        g = np.linalg.inv(base - g)
    return g


def green_transmission(g_left, g_right, bond):
    """Transmission with one crossing only, and with all crossings."""
    rate_l = 1j * (g_left - g_left.conj().T)
    rate_r = 1j * (g_right - g_right.conj().T)
    once = g_right @ (-bond * g_left)
    every = np.linalg.solve(np.eye(2) - bond**2 * g_right @ g_left, once)
    return [np.trace(rate_r @ G @ rate_l @ G.conj().T).real
            for G in (once, every)]


bond_test = 0.5
g_zero = end_green(0.0)
green = {}
print("Lead Green functions, t_b/t=0.5: one crossing | all crossings (T)")
for angle in (0, 90, 175):
    g_r = g_zero if angle == 0 else end_green(angle)
    green[angle] = green_transmission(g_zero, g_r, bond_test)
    one, full = green[angle]
    C = cos2_half(angle)
    print(f"  {angle} deg: {one:.5f} | {full:.5f}")
    # tolerance: level broadening 1e-3 t lowers T by a few parts in 1000
    assert abs(one / (4 * bond_test**2 * C) - 1) < 6e-3
    assert abs(full / t_centre(bond_test**2, C) - 1) < 6e-3
    assert abs(one / green[0][0] / C - 1) < 5e-3
factor = green[175][1] / green[0][1] / cos2_half(175)
limit = (1 + bond_test**2) ** 2
print(f"T(175)/[T(0) C] = {factor:.4f}; limit (1+a)^2 at 180 deg = {limit:.4f}")
assert abs(factor / limit - 1) < 5e-3

# ---- Worked example: rough values in the regime of a manganite contact
t_eV, gap_eV, strong_eV, tunnel_eV = 0.4, 2.5, 0.20, 0.04
unit_uS = const.e**2 / const.h * 1e6
delta = gap_eV / t_eV
print(f"Inputs: t = {t_eV} eV, Delta = {gap_eV} eV, Delta/t = {delta:.2f}")
print(f"e^2/h = {unit_uS:.3f} uS; majority band half-width = {2*t_eV:.2f} eV")
for name, tb in (("Strong contact", strong_eV), ("Tunnel contact", tunnel_eV)):
    a = (tb / t_eV) ** 2
    T0 = t_centre(a, 1.0)
    print(f"{name}: t_b = {tb:.2f} eV, a = {a:.4f}")
    print("  angle(deg)  C  x  T  G(uS)  T/T(0)")
    for angle in (0, 60, 90, 120, 150):
        C = cos2_half(angle)
        T = t_centre(a, C)
        print(f"  {angle:3d}  {C:.4f}  {a*C:.5f}  {T:.5f}"
              f"  {T*unit_uS:.4f}  {T/T0:.4f}")
    best = minimize_scalar(
        lambda d: -(t_centre(a, cos2_half(d)) / T0 - cos2_half(d)),
        bounds=(1, 179), method="bounded")
    half_angle = brentq(lambda d: t_centre(a, cos2_half(d)) / T0 - 0.5, 1, 179)
    print(f"  largest T/T(0)-C = {-best.fun:.4f} at {best.x:.1f} deg;"
          f" T/T(0)=1/2 at {half_angle:.1f} deg")
    print(f"  relative error limit (1+a)^2-1 = {100*((1+a)**2-1):.2f} %")

eps = 0.05
a_max = np.sqrt(1 + eps) - 1
print(f"Cosine law within {100*eps:.0f} % at all angles (band centre, large Delta): a <= {a_max:.4f},"
      f" t_b/t <= {np.sqrt(a_max):.3f}, t_b <= {np.sqrt(a_max)*t_eV:.4f} eV")
print(f"Uniform chain a=1: T(60) = {t_centre(1, cos2_half(60)):.4f},"
      f" T(90) = {t_centre(1, cos2_half(90)):.4f}")

# ---- Effects left out of the ideal model, strong contact
a = (strong_eV / t_eV) ** 2


def t_thermal(C, kelvin):
    kT = const.k * kelvin / const.e

    def integrand(y):
        k = np.arccos(-y * kT / (2 * t_eV))
        return t_band(a, C, k) / (4 * np.cosh(y / 2) ** 2)
    return quad(integrand, -25, 25, points=[0])[0]


filling, shift_eV = 0.7, 0.1
k_fill = filling * np.pi
print(f"lam at centre = {decay_factor(mid, delta):.4f}; filling {filling}:"
      f" E = {-2*t_eV*np.cos(k_fill):.3f} eV,"
      f" lam = {decay_factor(k_fill, delta):.4f}")
effects = [
    ("ideal", lambda C: t_centre(a, C)),
    ("finite Delta", lambda C: t_finite_gap(a, C, mid, delta)),
    ("filling 0.7", lambda C: t_band(a, C, k_fill)),
    ("filling 0.7 + finite Delta",
     lambda C: t_finite_gap(a, C, k_fill, delta)),
    ("77 K", lambda C: t_thermal(C, 77.0)),
    ("300 K", lambda C: t_thermal(C, 300.0)),
    ("end shift 0.1 eV", lambda C: t_end_shift(a, C, shift_eV / t_eV)),
]
print("Strong contact, neglected effects: T(0)  T(90)  T(90)/T(0)")
for name, func in effects:
    p, q = func(1.0), func(0.5)
    print(f"  {name}: {p:.4f}  {q:.4f}  {q/p:.4f}")

# random relative tilt: two Gaussian components, total rms angle as given
rms_deg = 10.0
rms = np.radians(rms_deg)


def tilt_average(func):
    return quad(lambda d: func(d) * 2 * d / rms**2 * np.exp(-(d / rms)**2),
                0, 6 * rms)[0]


on = tilt_average(lambda d: t_centre(a, np.cos(d / 2) ** 2))
leak = tilt_average(lambda d: t_centre(a, np.sin(d / 2) ** 2))
print(f"Tilt {rms_deg:.0f} deg rms: T parallel = {on:.4f},"
      f" T antiparallel = {leak:.5f}, on/off ratio = {on/leak:.1f}")
print("success")
```

It prints:

```
Wave packet on full spinor chain | derived formula (T)
  centre, t_b/t=0.5, 90 deg: 0.3950 | 0.3951
  centre, t_b/t=1.0, 120 deg: 0.6399 | 0.6400
  k=0.7pi, t_b/t=0.5, 60 deg: 0.4263 | 0.4265
  centre, Delta=3t, t_b/t=0.9, 100 deg: 0.6721 | 0.6724
  k=0.7pi, Delta=5t, t_b/t=0.9, 100 deg: 0.5155 | 0.5156
  centre, u=0.5, t_b/t=0.5, 90 deg: 0.2833 | 0.2832
Lead Green functions, t_b/t=0.5: one crossing | all crossings (T)
  0 deg: 0.99700 | 0.63834
  90 deg: 0.49850 | 0.39396
  175 deg: 0.00190 | 0.00190
T(175)/[T(0) C] = 1.5604; limit (1+a)^2 at 180 deg = 1.5625
Inputs: t = 0.4 eV, Delta = 2.5 eV, Delta/t = 6.25
e^2/h = 38.740 uS; majority band half-width = 0.80 eV
Strong contact: t_b = 0.20 eV, a = 0.2500
  angle(deg)  C  x  T  G(uS)  T/T(0)
    0  1.0000  0.25000  0.64000  24.7939  1.0000
   60  0.7500  0.18750  0.53186  20.6043  0.8310
   90  0.5000  0.12500  0.39506  15.3049  0.6173
  120  0.2500  0.06250  0.22145  8.5792  0.3460
  150  0.0670  0.01675  0.06480  2.5103  0.1012
  largest T/T(0)-C = 0.1181 at 94.9 deg; T/T(0)=1/2 at 103.4 deg
  relative error limit (1+a)^2-1 = 56.25 %
Tunnel contact: t_b = 0.04 eV, a = 0.0100
  angle(deg)  C  x  T  G(uS)  T/T(0)
    0  1.0000  0.01000  0.03921  1.5191  1.0000
   60  0.7500  0.00750  0.02956  1.1450  0.7537
   90  0.5000  0.00500  0.01980  0.7671  0.5050
  120  0.2500  0.00250  0.00995  0.3855  0.2538
  150  0.0670  0.00067  0.00268  0.1037  0.0682
  largest T/T(0)-C = 0.0050 at 90.2 deg; T/T(0)=1/2 at 90.6 deg
  relative error limit (1+a)^2-1 = 2.01 %
Cosine law within 5 % at all angles (band centre, large Delta): a <= 0.0247, t_b/t <= 0.157, t_b <= 0.0629 eV
Uniform chain a=1: T(60) = 0.9796, T(90) = 0.8889
lam at centre = 0.1643; filling 0.7: E = 0.470 eV, lam = 0.2054
Strong contact, neglected effects: T(0)  T(90)  T(90)/T(0)
  ideal: 0.6400  0.3951  0.6173
  finite Delta: 0.6400  0.3927  0.6137
  filling 0.7: 0.5378  0.2994  0.5568
  filling 0.7 + finite Delta: 0.5378  0.2823  0.5249
  77 K: 0.6399  0.3950  0.6172
  300 K: 0.6392  0.3942  0.6168
  end shift 0.1 eV: 0.6024  0.3626  0.6020
Tilt 10 deg rms: T parallel = 0.6371, T antiparallel = 0.00752, on/off ratio = 84.7
success
```
